# The Paschen curve and its minimum from Townsend's ionization law: test program

```python
"""Paschen curve of a uniform gas gap, tested against a marched avalanche.

Result under test: if alpha/p = A exp(-B p/E) and each ion releases gamma
electrons at the cathode, the breakdown voltage is
    V_b = B pd / ln(A pd / L),  L = ln(1 + 1/gamma),  pd > L/A,
with minimum V_min = e (B/A) L at pd = e L/A.
alpha: ionizations per electron and cm; p: pressure in Torr; d: gap in cm;
E = V/d: field in V/cm; A in 1/(cm Torr); B in V/(cm Torr).
The numerical side integrates dn/dx = alpha n through the gap and finds the
voltage at which one electron generation exactly replaces itself.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

A = 10.0
B = 300.0
GAMMA = 0.01
GAP = 0.5


def ionization_coefficient(field, pressure):
    return A * pressure * np.exp(-B * pressure / field)


def march_avalanche(voltage, pressure, gap, steps=400):
    """Fourth-order Runge-Kutta march; returns electrons at anode and ions."""
    alpha = float(ionization_coefficient(voltage / gap, pressure))
    h = gap / steps
    electrons, ions = 1.0, 0.0
    for _ in range(steps):
        k1 = alpha * electrons
        k2 = alpha * (electrons + 0.5 * h * k1)
        k3 = alpha * (electrons + 0.5 * h * k2)
        k4 = alpha * (electrons + h * k3)
        created = h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        electrons += created
        ions += created
    return electrons, ions


def constant_gamma(reduced_field):
    return GAMMA


def feedback(voltage, pressure, gap, gamma_of=constant_gamma):
    """Electrons in the next generation per electron in this one."""
    ions = march_avalanche(voltage, pressure, gap)[1]
    return gamma_of(voltage / (gap * pressure)) * ions


def numerical_breakdown(pressure, gap, gamma_of=constant_gamma):
    return brentq(lambda v: np.log(feedback(v, pressure, gap, gamma_of)),
                  20.0, 1.0e4, xtol=1e-9, maxiter=300)


def numerical_minimum(gamma_of=constant_gamma):
    """Minimize the numerical breakdown voltage over pressure at fixed gap."""
    best = minimize_scalar(lambda p: numerical_breakdown(p, GAP, gamma_of),
                           bounds=(1.1, 10.0), method="bounded",
                           options={"xatol": 1e-7})
    return best.x * GAP, best.fun


def paschen(pd, gamma=GAMMA):
    return B * pd / np.log(A * pd / np.log(1 + 1 / gamma))


L = np.log(1 + 1 / GAMMA)
pd_limit = L / A
pd_min = np.e * L / A
v_min = np.e * B / A * L
p_min = pd_min / GAP

# Breakdown curve on both branches, and its single minimum
pd_scan = np.geomspace(0.5, 10.0, 40)
v_scan = np.array([numerical_breakdown(pd / GAP, GAP) for pd in pd_scan])
assert np.allclose(v_scan, paschen(pd_scan), rtol=1e-6)
left, right = v_scan[pd_scan < pd_min], v_scan[pd_scan > pd_min]
assert np.all(np.diff(left) < 0) and np.all(np.diff(right) > 0)
pd_found, v_found = numerical_minimum()
assert abs(v_found / v_min - 1) < 1e-7
assert abs(pd_found / pd_min - 1) < 2e-4  # flat minimum limits the location

# Reduced curve and curvature at the minimum
x_scan = pd_scan / pd_found
assert np.allclose(v_scan / v_found, x_scan / (1 + np.log(x_scan)), rtol=3e-3)
step = 0.01 * pd_min
v_side = [numerical_breakdown((pd_min + s) / GAP, GAP)
          for s in (-step, 0.0, step)]
curvature = (v_side[0] - 2 * v_side[1] + v_side[2]) / step**2
assert abs(curvature / (v_min / pd_min**2) - 1) < 1e-3

# Only the product of pressure and gap matters
assert abs(numerical_breakdown(4.0, 0.5) / numerical_breakdown(1.0, 2.0)
           - 1) < 1e-8

# No breakdown below the limiting pd, even at an enormous voltage
assert feedback(1e7, 0.99 * pd_limit / GAP, GAP) < 1
assert feedback(1e7, 1.01 * pd_limit / GAP, GAP) > 1

# Finite gain below threshold from an explicit sum over generations
v_low, v_high = 0.95 * v_min, 1.05 * v_min
m_low = feedback(v_low, p_min, GAP)
m_high = feedback(v_high, p_min, GAP)
assert m_low < 1 < m_high
anode_electrons, ions_made = march_avalanche(v_low, p_min, GAP)
starters, gain_sum = 1.0, 0.0
for _ in range(400):
    gain_sum += starters * anode_electrons
    starters *= GAMMA * ions_made
growth = np.exp(ionization_coefficient(v_low / GAP, p_min) * GAP)
gain_formula = growth / (1 - GAMMA * (growth - 1))
assert abs(gain_sum / gain_formula - 1) < 1e-6

# Least voltage per ionization at fixed pressure
cost = minimize_scalar(lambda f: f / ionization_coefficient(f, p_min),
                       bounds=(50 * p_min, 3000 * p_min), method="bounded",
                       options={"xatol": 1e-6})
assert abs(cost.x / (B * p_min) - 1) < 1e-4
assert abs(cost.fun / (np.e * B / A) - 1) < 1e-8
assert abs(cost.fun * L / v_found - 1) < 1e-7

# Pressure window for a fixed supply voltage
supply = 500.0
p_low = brentq(lambda p: feedback(supply, p, GAP) - 1,
               1.0001 * pd_limit / GAP, p_min)
p_high = brentq(lambda p: feedback(supply, p, GAP) - 1, p_min, 20.0)
assert abs(paschen(p_low * GAP) / supply - 1) < 1e-6
assert abs(paschen(p_high * GAP) / supply - 1) < 1e-6
assert feedback(supply, 0.9 * p_low, GAP) < 1
assert feedback(supply, 1.1 * p_high, GAP) < 1
assert all(feedback(supply, p, GAP) > 1
           for p in np.linspace(1.01 * p_low, 0.99 * p_high, 20))

# Another cathode with a larger constant gamma
gamma_2 = 0.1
pd_2, v_2 = numerical_minimum(lambda reduced_field: gamma_2)
assert abs(v_2 / (np.e * B / A * np.log(1 + 1 / gamma_2)) - 1) < 1e-7

# If gamma rises with E/p, the constant-gamma minimum is no longer the minimum
pd_var, v_var = numerical_minimum(lambda r: GAMMA * np.sqrt(r / B))
assert v_var < 0.999 * v_min
assert pd_var < 0.99 * pd_min
assert v_var / pd_var > 1.01 * B

alpha_min = ionization_coefficient(v_min / GAP, p_min)
pa_m = constants.torr * constants.centi
print(f"A = {A:.0f} 1/(cm Torr)")
print(f"B = {B:.0f} V/(cm Torr)")
print(f"gamma = {GAMMA:.2f} (no unit)")
print(f"gap d = {GAP:.1f} cm")
print(f"L = ln(1+1/gamma) = {L:.4f} (no unit)")
print(f"limiting pd = L/A = {pd_limit:.4f} Torr cm")
print(f"pd at minimum, formula = {pd_min:.4f} Torr cm")
print(f"pd at minimum, formula = {pd_min * pa_m:.4f} Pa m")
print(f"pd at minimum, marched avalanche = {pd_found:.4f} Torr cm")
print(f"V_min, formula = {v_min:.2f} V")
print(f"V_min, marched avalanche = {v_found:.2f} V")
print(f"pressure at minimum = {p_min:.3f} Torr")
print(f"field at minimum = {v_min / GAP:.1f} V/cm")
print(f"E/p at minimum = {v_min / pd_min:.1f} V/(cm Torr)")
print(f"alpha at minimum = {alpha_min:.3f} 1/cm")
print(f"electrons at anode per starter, at minimum = "
      f"{march_avalanche(v_min, p_min, GAP)[0]:.2f}")
print(f"least voltage per ionization E/alpha = {cost.fun:.2f} V")
print("curve from marched avalanche:")
for pd in (0.5, 0.6, 0.8, 1.0, 2.0, 5.0, 10.0):
    print(f"  pd = {pd:.1f} Torr cm: V_b = "
          f"{numerical_breakdown(pd / GAP, GAP):.1f} V")
print(f"5 % below V_min: V = {v_low:.1f} V, feedback M = {m_low:.3f}")
print(f"  gain summed over generations = {gain_sum:.1f} (no unit)")
print(f"5 % above V_min: V = {v_high:.1f} V, feedback M = {m_high:.3f}")
print(f"supply voltage = {supply:.0f} V")
print(f"  lowest pressure for breakdown = {p_low:.3f} Torr")
print(f"  highest pressure for breakdown = {p_high:.3f} Torr")
print(f"gamma = {gamma_2:.1f}: V_min = {v_2:.2f} V, pd = {pd_2:.4f} Torr cm")
print("gamma = 0.01 sqrt((E/p)/B), minimum of the curve:")
print(f"  V = {v_var:.2f} V, pd = {pd_var:.4f} Torr cm")
print(f"  E/p = {v_var / pd_var:.1f} V/(cm Torr)")
print("done: every assertion held")
```

It prints:

```
A = 10 1/(cm Torr)
B = 300 V/(cm Torr)
gamma = 0.01 (no unit)
gap d = 0.5 cm
L = ln(1+1/gamma) = 4.6151 (no unit)
limiting pd = L/A = 0.4615 Torr cm
pd at minimum, formula = 1.2545 Torr cm
pd at minimum, formula = 1.6726 Pa m
pd at minimum, marched avalanche = 1.2545 Torr cm
V_min, formula = 376.36 V
V_min, marched avalanche = 376.36 V
pressure at minimum = 2.509 Torr
field at minimum = 752.7 V/cm
E/p at minimum = 300.0 V/(cm Torr)
alpha at minimum = 9.230 1/cm
electrons at anode per starter, at minimum = 101.00
least voltage per ionization E/alpha = 81.55 V
curve from marched avalanche:
  pd = 0.5 Torr cm: V_b = 1872.7 V
  pd = 0.6 Torr cm: V_b = 685.9 V
  pd = 0.8 Torr cm: V_b = 436.3 V
  pd = 1.0 Torr cm: V_b = 388.0 V
  pd = 2.0 Torr cm: V_b = 409.2 V
  pd = 5.0 Torr cm: V_b = 629.5 V
  pd = 10.0 Torr cm: V_b = 975.3 V
5 % below V_min: V = 357.5 V, feedback M = 0.787
  gain summed over generations = 374.6 (no unit)
5 % above V_min: V = 395.2 V, feedback M = 1.255
supply voltage = 500 V
  lowest pressure for breakdown = 1.408 Torr
  highest pressure for breakdown = 6.513 Torr
gamma = 0.1: V_min = 195.54 V, pd = 0.6518 Torr cm
gamma = 0.01 sqrt((E/p)/B), minimum of the curve:
  V = 374.09 V, pd = 1.1116 Torr cm
  E/p = 336.5 V/(cm Torr)
done: every assertion held
```
